# Novaco–McTague rotational epitaxy: two derivations of the small-misfit angle: a numerical check

```python
# Rotational epitaxy of a weakly modulated triangular overlayer.
# Result under test: theta = |f| sqrt(1 - 2 cT^2/cL^2) for small misfit f,
# hence |f|/sqrt(3) for an unstressed central-force triangular lattice.
# g: substrate reciprocal vector; G: paired overlayer vector; q = g - G;
# s = |G|/|g| = a_s/a_o; f = a_o/a_s - 1; kappa = cL^2/cT^2.
# V: Fourier component of the potential for each of the six shortest g.
# L = M cL^2 and T = M cT^2 are stiffness energies per overlayer cell.
# In the continuum functions lengths are measured in units of 1/|g|.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import j1


def rotation(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def find_minimum(func, top, points=21):
    x = np.linspace(0.0, top, points)
    i = int(np.argmin([func(t) for t in x]))
    low, high = x[max(i - 1, 0)], x[min(i + 1, points - 1)]
    return minimize_scalar(func, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-6 * top}).x


def continuum_stiffness(q, L, T):
    qq = np.outer(q, q)
    return L * qq + T * (q @ q * np.eye(2) - qq)


def linear_energy(theta, s, V, L, T):
    g = np.array([1.0, 0.0])
    q = g - s * rotation(theta) @ g
    return -3 * V**2 * g @ np.linalg.solve(continuum_stiffness(q, L, T), g)


def closed_angle(s, kappa):
    eta = kappa - 1
    drop = (1 - s)**2 * (eta * s - 1) / (s * (2 + eta * (1 + s * s)))
    return 2 * np.arcsin(np.sqrt(max(drop, 0.0) / 2))


# Test: direct minimization against the closed angle, including the threshold
for kappa, s in [(3, .97), (3, 1.04), (2.5, .97), (5, .98),
                 (1.8, .97), (2.0, .97), (2.0, 1.03)]:
    eps = abs(1 - s)
    found = find_minimum(lambda t: linear_energy(t, s, 1, kappa, 1), 4 * eps)
    assert abs(found - closed_angle(s, kappa)) < 2e-3 * eps, (kappa, s)
assert closed_angle(.97, 2.0) == 0 and closed_angle(1.03, 2.0) > 0
for kappa in (2.2, 2.5, 3.0, 6.0):
    tiny = 1e-5
    ratio = closed_angle(1 / (1 + tiny), kappa) / tiny
    assert abs(ratio - np.sqrt(1 - 2 / kappa)) < 1e-3

# Nearest-neighbour spring lattice: spring constant 1, lattice constant 1
a1, a2 = np.array([1.0, 0.0]), np.array([0.5, np.sqrt(3) / 2])
b1 = 2 * np.pi * np.array([1.0, -1 / np.sqrt(3)])
b2 = 2 * np.pi * np.array([0.0, 2 / np.sqrt(3)])
neighbours = [a1, a2, a2 - a1]


def spring_stiffness(q):
    # 1 - cos(x) = 2 sin(x/2)^2 avoids cancellation at small q
    return sum(4 * np.sin(q @ d / 2)**2 * np.outer(d, d) for d in neighbours)


q_small = np.array([1e-3, 0.0])
spring_matrix = spring_stiffness(q_small) / 1e-6
spring_L, spring_T = spring_matrix[0, 0], spring_matrix[1, 1]
assert abs(spring_L / spring_T - 3) < 1e-4


def spring_angle(f, G):
    def energy(t):
        g = (1 + f) * rotation(-t) @ G
        return -g @ np.linalg.solve(spring_stiffness(g - G), g)
    return find_minimum(energy, 4 * abs(f))


spring_misfits = [0.04, 0.02, 0.01, 0.005]
spring_ratios = [spring_angle(f, b1) / f for f in spring_misfits]
errors = np.abs(np.array(spring_ratios) - 1 / np.sqrt(3))
assert np.all(np.diff(errors) < 0) and errors[-1] < 0.01
second_shell_ratio = spring_angle(0.005, 2 * b1 + b2) / 0.005
assert abs(second_shell_ratio - 1 / np.sqrt(3)) < 0.01

# Test of the second-order energy: relax real springs in the full potential
N = 18
cells = N * N
sites = np.array([i * a1 + j * a2 for i in range(N) for j in range(N)])
K = np.zeros((2 * cells, 2 * cells))
for i in range(N):
    for j in range(N):
        p = i * N + j
        for (di, dj), d in zip([(1, 0), (0, 1), (-1, 1)], neighbours):
            r = ((i + di) % N) * N + (j + dj) % N
            block = np.outer(d, d)
            for m, n, sign in [(p, p, 1), (r, r, 1), (p, r, -1), (r, p, -1)]:
                K[2*m:2*m+2, 2*n:2*n+2] += sign * block
uniform = np.tile(np.eye(2), (cells, 1)) / np.sqrt(cells)
inverse_K = np.linalg.inv(K + uniform @ uniform.T)
V_test = 1e-6
worst_spring = 0.0
for n1, n2 in [(1, 0), (1, 1), (1, 2)]:
    g = b1 + (n1 * b1 + n2 * b2) / N
    star = np.array([rotation(2 * np.pi * k / 3) @ g for k in range(3)])
    u = np.zeros((cells, 2))
    for _ in range(40):
        force = 2 * V_test * np.sin((sites + u) @ star.T) @ star
        force -= force.mean(axis=0)
        u = (inverse_K @ force.ravel()).reshape(-1, 2)
    relaxed_energy = (0.5 * u.ravel() @ K @ u.ravel()
                      + 2 * V_test * np.cos((sites + u) @ star.T).sum()) / cells
    q = g - b1
    predicted = -3 * V_test**2 * g @ np.linalg.solve(spring_stiffness(q), g)
    long_wave = -3 * V_test**2 * g @ np.linalg.solve(
        continuum_stiffness(q, spring_L, spring_T), g)
    worst_spring = max(worst_spring, abs(relaxed_energy / predicted - 1))
    assert abs(relaxed_energy / predicted - 1) < 0.01
    # finite wavelength: relative dispersion is of order (q a)^2/12
    assert abs(long_wave / predicted - 1) < 0.08


# Full nonlinear relaxation, periodic in the moire phases, at any angle
def nonlinear_state(theta, s, V, L, T, n=15):
    g = np.array([[1, 0], [-.5, np.sqrt(3)/2], [-.5, -np.sqrt(3)/2]])
    q = g - s * g @ rotation(theta).T
    phase = 2 * np.pi * np.arange(n) / n
    p1, p2 = np.meshgrid(phase, phase, indexing="ij")
    phases = np.stack([p1, p2, -p1 - p2], axis=-1)
    m = np.fft.fftfreq(n) * n
    m1, m2 = np.meshgrid(m, m, indexing="ij")
    k = m1[..., None] * q[0] + m2[..., None] * q[1]
    k2 = (k**2).sum(axis=-1)[..., None, None]
    kk = k[..., :, None] * k[..., None, :]
    stiff = L * kk + T * (k2 * np.eye(2) - kk)
    k2[0, 0] = 1.0
    soft = (kk / L + (k2 * np.eye(2) - kk) / T) / k2**2
    soft[0, 0] = 0.0
    u = np.zeros((n, n, 2))
    for _ in range(5000):
        force = 2 * V * np.sin(phases + u @ g.T) @ g
        fk = np.fft.fft2(force, axes=(0, 1))
        uk = (soft @ fk[..., None])[..., 0]
        step = 0.7 * (np.fft.ifft2(uk, axes=(0, 1)).real - u)
        u = u + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("relaxation did not converge")
    uk = np.fft.fft2(u, axes=(0, 1)) / n**2
    elastic = 0.5 * np.sum(uk.conj() * (stiff @ uk[..., None])[..., 0]).real
    energy = elastic + 2 * V * np.cos(phases + u @ g.T).sum(axis=-1).mean()
    return energy, np.max(np.linalg.norm(u, axis=-1))


# Worked example: rough typical values for a WSe2 monolayer
a_o, a_s = 0.33, 0.32                 # nm
C11, C12 = 120.0, 24.0                # N/m
V = 0.007                             # eV
temperature, room = 1000.0, 300.0     # K
expansion_difference = 2e-6           # 1/K
f, s = a_o / a_s - 1, a_s / a_o
area = np.sqrt(3) / 2 * a_o**2
to_eV = area * 1e-18 / const.e
L, T = C11 * to_eV, (C11 - C12) / 2 * to_eV
kappa, poisson = L / T, C12 / C11
small_angle = f * np.sqrt(1 - 2 / kappa)
assert abs(small_angle - f * np.sqrt(poisson)) < 1e-12
angle = closed_angle(s, kappa)
g_size = 4 * np.pi / (np.sqrt(3) * a_s)
q_size = np.sqrt(1 + s*s - 2*s*np.cos(angle))
moire = 4 * np.pi / (np.sqrt(3) * g_size * q_size)
E_zero, E_best = [linear_energy(t, s, V, L, T) for t in (0.0, angle)]
gain = E_zero - E_best
phase_shift = 2 * abs(E_best) / (3 * V)


def nonlinear_angle(strength, n=15):
    return find_minimum(
        lambda t: nonlinear_state(t, s, strength, L, T, n)[0], 5 * f)


weak_angle = nonlinear_angle(2e-5)
assert abs(weak_angle / angle - 1) < 0.01
strengths = [0.001, -0.001, 0.003, -0.003, V, -V]
strong_angles = [nonlinear_angle(v) for v in strengths]
assert strong_angles[0] > angle > strong_angles[1]
mesh_shift = nonlinear_angle(V, 21) - strong_angles[4]
assert abs(np.degrees(mesh_shift)) < 0.01
E_full, u_full = nonlinear_state(strong_angles[4], s, V, L, T)
soft_substrate_angle = nonlinear_angle(2 * V)

# Mean strain that the second-order energy would induce at fixed angle
h = 1e-5
slope = (linear_energy(angle, s/(1+h), V, L, T)
         - linear_energy(angle, s/(1-h), V, L, T)) / (2*h)
mean_strain = -slope / (2 * (C11 + C12) * to_eV)

# Thermal smearing by modes between the moire and Debye wavevectors
kT = const.k * temperature / const.e
q_debye = np.sqrt(4 * np.pi / area)
variance = (kT * g_size**2 * area / (4*np.pi) * (1/L + 1/T)
            * np.log(q_debye / (g_size * q_size)))
smearing = np.exp(-variance / 2)
misfit_change = expansion_difference * (temperature - room)
thermal_cells = kT / gain

# Rigid circular flake: direct site sum against its Bessel-function envelope
grid = np.arange(-80, 81)
I, J = np.meshgrid(grid, grid)
points = I.ravel()[:, None] * a1 + J.ravel()[:, None] * a2
q_test = 0.24
for radius in (20.0, 40.0, 60.0):
    disk = points[np.linalg.norm(points, axis=1) <= radius]
    direct = np.cos((b1 + np.array([q_test, 0])) @ disk.T).mean()
    x = q_test * radius
    assert abs(direct - 2 * j1(x) / x) < 0.02
x_flake = (12 * V * np.sqrt(2 / np.pi) / gain)**(2 / 3)
flake_radius = x_flake / (g_size * q_size)

print("SPRING LATTICE (dimensionless)")
print(f"cL^2/cT^2 = {spring_L/spring_T:.5f}")
for misfit, ratio in zip(spring_misfits, spring_ratios):
    print(f"misfit {misfit:.3f}: angle/misfit = {ratio:.5f}")
print(f"second shell, misfit 0.005: angle/misfit = {second_shell_ratio:.5f}")
print(f"1/sqrt(3) = {1/np.sqrt(3):.5f}")
print(f"largest relative error of E2, relaxed springs = {worst_spring:.1e}")
print("WSe2 EXAMPLE, ROUGH INPUTS")
print(f"overlayer, substrate constants = {a_o:.2f}, {a_s:.2f} nm")
print(f"C11, C12 = {C11:.0f}, {C12:.0f} N/m; V = {V*1e3:.1f} meV")
print(f"potential range 9V = {9*V*1e3:.1f} meV per cell")
print(f"misfit f = {100*f:.3f} %; s = {s:.5f}")
print(f"cell area = {area:.5f} nm^2")
print(f"M cL^2, M cT^2 = {L:.2f}, {T:.2f} eV")
print(f"cL^2/cT^2 = {kappa:.3f}; 2D Poisson ratio = {poisson:.3f}")
print(f"small-misfit angle = {small_angle:.5f} rad")
print(f"small-misfit angle = {np.degrees(small_angle):.3f} deg")
print(f"closed linear-response angle = {np.degrees(angle):.3f} deg")
print(f"Cauchy value f/sqrt(3) = {np.degrees(f/np.sqrt(3)):.3f} deg")
print(f"moire period at closed angle = {moire:.2f} nm")
print(f"E2 at zero angle = {E_zero*1e3:.4f} meV per cell")
print(f"E2 at closed angle = {E_best*1e3:.4f} meV per cell")
print(f"rotational gain = {gain*1e3:.4f} meV per cell")
print("NEGLECTED EFFECTS")
print(f"linear phase amplitude 2V g.Phi^-1.g = {phase_shift:.3f} rad")
print(f"nonlinear angle, V = 0.02 meV: {np.degrees(weak_angle):.3f} deg")
for v, t in zip(strengths, strong_angles):
    print(f"nonlinear angle, V = {v*1e3:+.1f} meV: {np.degrees(t):.3f} deg")
print(f"mesh 15 to 21 shift, V = +7 meV: {np.degrees(mesh_shift):.1e} deg")
print(f"nonlinear energy, V = +7 meV: {E_full*1e3:.4f} meV per cell")
print(f"largest displacement, V = +7 meV: {u_full/g_size:.4f} nm")
print(f"angle with V = +7 meV doubled (soft substrate, leading order in f): "
      f"{np.degrees(soft_substrate_angle):.3f} deg")
print(f"mean strain from E2 = {100*mean_strain:.4f} %")
print(f"temperature = {temperature:.0f} K; kT = {kT*1e3:.2f} meV")
print(f"thermal factor on V = {smearing:.4f}")
print(f"expansion difference = {expansion_difference:.1e} 1/K")
print(f"misfit change from {room:.0f} K = {100*misfit_change:.3f} %")
print(f"cells for total gain equal to kT = {thermal_cells:.0f}")
print(f"side of that square flake = {np.sqrt(thermal_cells*area):.1f} nm")
print(f"flake radius where edge energy equals gain = {flake_radius:.0f} nm")
print("tests ok")
```

It prints:

```
SPRING LATTICE (dimensionless)
cL^2/cT^2 = 3.00000
misfit 0.040: angle/misfit = 0.55472
misfit 0.020: angle/misfit = 0.56493
misfit 0.010: angle/misfit = 0.57087
misfit 0.005: angle/misfit = 0.57405
second shell, misfit 0.005: angle/misfit = 0.57399
1/sqrt(3) = 0.57735
largest relative error of E2, relaxed springs = 2.2e-04
WSe2 EXAMPLE, ROUGH INPUTS
overlayer, substrate constants = 0.33, 0.32 nm
C11, C12 = 120, 24 N/m; V = 7.0 meV
potential range 9V = 63.0 meV per cell
misfit f = 3.125 %; s = 0.96970
cell area = 0.09431 nm^2
M cL^2, M cT^2 = 70.64, 28.25 eV
cL^2/cT^2 = 2.500; 2D Poisson ratio = 0.200
small-misfit angle = 0.01398 rad
small-misfit angle = 0.801 deg
closed linear-response angle = 0.759 deg
Cauchy value f/sqrt(3) = 1.034 deg
moire period at closed angle = 9.70 nm
E2 at zero angle = -2.2663 meV per cell
E2 at closed angle = -2.3468 meV per cell
rotational gain = 0.0805 meV per cell
NEGLECTED EFFECTS
linear phase amplitude 2V g.Phi^-1.g = 0.224 rad
nonlinear angle, V = 0.02 meV: 0.759 deg
nonlinear angle, V = +1.0 meV: 0.771 deg
nonlinear angle, V = -1.0 meV: 0.744 deg
nonlinear angle, V = +3.0 meV: 0.791 deg
nonlinear angle, V = -3.0 meV: 0.709 deg
nonlinear angle, V = +7.0 meV: 0.813 deg
nonlinear angle, V = -7.0 meV: 0.609 deg
mesh 15 to 21 shift, V = +7 meV: -5.8e-13 deg
nonlinear energy, V = +7 meV: -2.2615 meV per cell
largest displacement, V = +7 meV: 0.0194 nm
angle with V = +7 meV doubled (soft substrate, leading order in f): 0.811 deg
mean strain from E2 = -0.0889 %
temperature = 1000 K; kT = 86.17 meV
thermal factor on V = 0.9777
expansion difference = 2.0e-06 1/K
misfit change from 300 K = 0.140 %
cells for total gain equal to kT = 1071
side of that square flake = 10.1 nm
flake radius where edge energy equals gain = 118 nm
tests ok
```
